# Alloy scattering when a second subband opens in a square well: a numerical check

```python
"""Alloy scattering of a first-subband electron in an infinite square well.
Result under test: the total alloy scattering rate rises by a factor of 5/3
when subband 2 becomes reachable.
W_1n = m U^2 Omega x(1-x) F_1n / hbar^3, F_1n = integral phi_1^2 phi_n^2 dz.
m: mass, U: alloy potential, Omega: volume per alloy site, x: alloy fraction,
L: well width, phi_n: subband envelope. Internal units: eV, nm, s.
Material parameters are rough typical values for an InGaAs/InAlAs well.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e
HB2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18
E2_EPS0 = sc.e / sc.epsilon_0 * 1e9

L, mass, x, U, lattice_a = 20.0, 0.043, 0.53, 0.50, 0.587
T, density_cm2 = 300.0, 2e11
barrier, barrier_mass, gap = 0.50, 0.075, 0.75
phonon, kappa_inf, kappa_static = 0.034, 11.6, 13.9
field_kV_cm = 10.0

kT = sc.k * T / sc.e
omega = lattice_a**3 / 4
m_hb2 = mass / HB2_M0          # m/hbar^2 in 1/(eV nm^2)
E = np.array([(n * np.pi / L)**2 / (2 * m_hb2) for n in (1, 2, 3)])
step = E[1] - E[0]


def bound_states(potential, mass_mid, h, count=3):
    """Finite-difference levels; masses live midway between grid points."""
    t = HB2_M0 / (2 * mass_mid * h**2)
    energies, vectors = eigh_tridiagonal(
        t[:-1] + t[1:] + potential, -t[1:-1],
        select='i', select_range=(0, count - 1))
    return energies, vectors / np.sqrt(h)


def overlap(phi, i, j, h, weight=1.0):
    return h * np.sum(weight * phi[:, i]**2 * phi[:, j]**2)


# Exact overlaps from the definition
s = sp.symbols('s', real=True)
p1 = 2 * sp.sin(sp.pi * s)**2
p2 = 2 * sp.sin(2 * sp.pi * s)**2
F11_sym = sp.simplify(sp.integrate(sp.expand(p1**2), (s, 0, 1)))
F12_sym = sp.simplify(sp.integrate(sp.expand(p1 * p2), (s, 0, 1)))
ratio_exact = sp.simplify((F11_sym + F12_sym) / F11_sym)
assert ratio_exact == sp.Rational(5, 3)
F11, F12 = float(F11_sym) / L, float(F12_sym) / L

# Levels and overlaps from a diagonalized Hamiltonian
n_grid = 1999
h = L / (n_grid + 1)
z = h * np.arange(1, n_grid + 1)
uniform_mass = np.full(n_grid + 1, mass)
E_num, phi = bound_states(np.zeros(n_grid), uniform_mass, h)
assert np.allclose(E_num, E, rtol=1e-4)
for i in range(3):
    for j in range(3):
        expected = (1.5 if i == j else 1.0) / L
        assert abs(overlap(phi, i, j, h) / expected - 1) < 1e-4
F_row = np.array([overlap(phi, 0, j, h) for j in range(3)])
ratio_three = F_row.sum() / F_row[0]
assert abs(ratio_three - 7 / 3) < 1e-4

# Partial rates from the derived formula
strength = m_hb2 * U**2 * omega * x * (1 - x) / HBAR
W11, W12 = strength * F11, strength * F12
W_above = W11 + W12

# Random alloys: explicit sites, explicit final states, smoothed energy delta
rng = np.random.default_rng(7)
side, planes, draws = 1024, 54, 8
spacing = np.sqrt(omega * planes / L)
box = side * spacing
area = box**2
z_plane = (np.arange(planes) + 0.5) * L / planes
f1 = np.sqrt(2 / L) * np.sin(np.pi * z_plane / L)
f2 = np.sqrt(2 / L) * np.sin(2 * np.pi * z_plane / L)
power11 = np.zeros((side, side))
power12 = np.zeros((side, side))
for _ in range(draws):
    sum11 = np.zeros((side, side), dtype=np.float32)
    sum12 = np.zeros((side, side), dtype=np.float32)
    for a, b in zip(f1, f2):
        occupied = rng.random((side, side), dtype=np.float32) < x
        c = occupied.astype(np.float32) - np.float32(x)
        sum11 += np.float32(a * a) * c
        sum12 += np.float32(a * b) * c
    power11 += np.abs(np.fft.fft2(sum11))**2 / draws
    power12 += np.abs(np.fft.fft2(sum12))**2 / draws
power11[0, 0] = 0.0            # a diagonal energy shift is not scattering

unit_energy = (2 * np.pi / box)**2 / (2 * m_hb2)
span = np.arange(-32, 33)
KX, KY = np.meshgrid(span, span, indexing='ij')
kinetic = unit_energy * (KX**2 + KY**2)
smear = 0.006


def sampled_rates(target):
    """Total and forward-momentum loss rates, averaged over initial k."""
    total, momentum = [], []
    for ix, iy in np.argwhere(np.abs(kinetic - target) < 0.001):
        kx, ky, start = span[ix], span[iy], kinetic[ix, iy]
        dx, dy = (KX - kx) % side, (KY - ky) % side
        weight = np.zeros(KX.shape)
        for power, offset in ((power11, 0.0), (power12, step)):
            miss = kinetic + offset - start
            delta = np.exp(-miss**2 / (2 * smear**2))
            delta /= np.sqrt(2 * np.pi) * smear
            weight += power[dx, dy] * delta
        weight *= 2 * np.pi / HBAR * (U * omega / area)**2
        loss = 1 - (KX * kx + KY * ky) / (kx**2 + ky**2)
        total.append(weight.sum())
        momentum.append((weight * loss).sum())
    return np.mean(total), np.mean(momentum)


low_energy, high_energy = 0.040, 0.110
low, low_momentum = sampled_rates(low_energy)
high, high_momentum = sampled_rates(high_energy)
# Tolerance: 8 % is several times the statistical error of the sampled rates.
assert abs(low / W11 - 1) < 0.08
assert abs(high / W_above - 1) < 0.08
assert abs(high / low / (5 / 3) - 1) < 0.08
assert abs(low_momentum / W11 - 1) < 0.08
assert abs(high_momentum / W_above - 1) < 0.08

# Alloy confined to the middle half of the well
middle = (np.abs(z - L / 2) < L / 4 + h / 4).astype(float)
middle[np.abs(np.abs(z - L / 2) - L / 4) < h / 4] = 0.5
middle_ratio = 1 + (overlap(phi, 0, 1, h, middle)
                    / overlap(phi, 0, 0, h, middle))

# Finite barriers with their different mass: overlaps at zero in-plane momentum
hf = 2 * L / (n_grid + 1)
zf = hf * np.arange(1, n_grid + 1)
inside = (np.abs(zf - L) < L / 2).astype(float)
inside[np.abs(np.abs(zf - L) - L / 2) < hf / 4] = 0.5
z_mid = hf * (np.arange(n_grid + 1) + 0.5)
mass_mid = np.where(np.abs(z_mid - L) < L / 2, mass, barrier_mass)
Ef, phif = bound_states(barrier * (1 - inside), mass_mid, hf)


def matching(energy):
    k = np.sqrt(2 * m_hb2 * energy)
    decay = np.sqrt(2 * barrier_mass / HB2_M0 * (barrier - energy))
    return (k * np.sin(k * L / 2) / mass
            - decay * np.cos(k * L / 2) / barrier_mass)


ground_match = brentq(matching, 1e-5, E[0])
assert abs(Ef[0] / ground_match - 1) < 1e-3
finite_well_only = 1 + (overlap(phif, 0, 1, hf, inside)
                        / overlap(phif, 0, 0, hf, inside))
finite_all = 1 + overlap(phif, 0, 1, hf) / overlap(phif, 0, 0, hf)
outside = [hf * np.sum((1 - inside) * phif[:, i]**2) for i in (0, 1)]

# Residual field, and charge bending for symmetric remote doping
# (a single estimate from the unperturbed ground state, not self-consistent)
field = field_kV_cm * 1e-4      # V/nm
_, phit = bound_states(field * z, uniform_mass, h)
tilt_ratio = 1 + overlap(phit, 0, 1, h) / overlap(phit, 0, 0, h)
density = density_cm2 * 1e-14
distance = np.abs(z[:, None] - z[None, :])
hartree = -E2_EPS0 * density / (2 * kappa_static) * h * (
    distance @ phi[:, 0]**2)
bending = np.ptp(hartree)
_, phih = bound_states(hartree, uniform_mass, h)
hartree_ratio = 1 + overlap(phih, 0, 1, h) / overlap(phih, 0, 0, h)

# Nonparabolic band: energy*(1 + alpha*energy) = parabolic energy
alpha = 1 / gap
E_np = (np.sqrt(1 + 4 * alpha * E) - 1) / (2 * alpha)
dos_factor = np.sqrt(1 + 4 * alpha * E)
de = 1e-5
for energy, factor in zip(E_np, dos_factor):
    k2 = [2 * m_hb2 * e * (1 + alpha * e) for e in (energy - de, energy + de)]
    assert abs((k2[1] - k2[0]) / (4 * m_hb2 * de) / factor - 1) < 1e-6

# Thermal population of the parabolic subbands
dos = m_hb2 / np.pi
mu = brentq(lambda q: dos * kT * np.sum(np.logaddexp(0, (q - E) / kT))
            - density, -1.0, 1.0)
fraction = (np.logaddexp(0, (mu - E[1]) / kT)
            / np.logaddexp(0, (mu - E[0]) / kT))
occupation = 1 / (1 + np.exp((E[0] - mu) / kT))

# Polar optical phonons: bulk modes, unscreened coupling, at the step energy
zg = (np.arange(200) + 0.5) * L / 200
wg = L / 200
g1 = np.sqrt(2 / L) * np.sin(np.pi * zg / L)
g2 = np.sqrt(2 / L) * np.sin(2 * np.pi * zg / L)
dg = np.abs(zg[:, None] - zg[None, :])


def polar_kernel(Q, pair):
    return wg**2 * (pair @ np.exp(-Q * dg) @ pair) / (2 * Q)


Q_test = 0.25
qz = np.linspace(-6, 6, 4001)
form = wg * np.exp(1j * np.outer(qz, zg)) @ (g1 * g1)
direct = np.sum(np.abs(form)**2 / (Q_test**2 + qz**2)) * (qz[1] - qz[0])
assert abs(direct / (2 * np.pi) / polar_kernel(Q_test, g1 * g1) - 1) < 2e-3


def polar_rate(final_kinetic, pair, bosons):
    k = np.sqrt(2 * m_hb2 * step)
    kp = np.sqrt(2 * m_hb2 * final_kinetic)
    angles = (np.arange(60) + 0.5) * np.pi / 60
    transfers = np.sqrt(k**2 + kp**2 - 2 * k * kp * np.cos(angles))
    mean = np.mean([polar_kernel(Q, pair) for Q in transfers])
    coupling = E2_EPS0 * phonon / 2 * (1 / kappa_inf - 1 / kappa_static)
    return m_hb2 * coupling * bosons * mean / HBAR


bosons = 1 / np.expm1(phonon / kT)
assert step > phonon
emission = polar_rate(step - phonon, g1 * g1, bosons + 1)
absorption = (polar_rate(step + phonon, g1 * g1, bosons)
              + polar_rate(phonon, g1 * g2, bosons))
broadening = HBAR * (W_above + emission + absorption)
mobility = sc.e / (mass * sc.m_e * W11) * 1e4

print(f"Well width: {L:.1f} nm; mass: {mass:.3f} m0")
print(f"Alloy fraction: {x:.2f}; alloy potential: {U:.2f} eV")
print(f"Lattice constant: {lattice_a:.3f} nm")
print(f"Volume per alloy site: {omega:.5f} nm^3")
print(f"Temperature: {T:.0f} K; kT: {kT*1e3:.2f} meV")
print("E1, E2, E3: " + ", ".join(f"{e*1e3:.2f}" for e in E) + " meV")
print(f"Step above first-subband edge: {step*1e3:.2f} meV")
print(f"Third threshold above that edge: {(E[2]-E[0])*1e3:.2f} meV")
print(f"Overlaps F11, F12: {F11:.4f}, {F12:.4f} 1/nm")
print(f"Rate 1 to 1: {W11:.4e} 1/s")
print(f"Rate 1 to 2 when open: {W12:.4e} 1/s")
print(f"Total alloy rate above step: {W_above:.4e} 1/s")
print(f"Alloy lifetime below, above: {1e12/W11:.3f}, {1e12/W_above:.3f} ps")
print(f"Exact ratio: {ratio_exact} = {float(ratio_exact):.5f}")
print(f"Ratio with three subbands open: {ratio_three:.5f}")
print(f"Alloy-only mobility below step: {mobility:.3e} cm2/Vs")
print(f"Random alloys drawn: {draws}; sites in each: {side**2*planes}")
print(f"Sampled kinetic energies: {low_energy*1e3:.0f}, "
      f"{high_energy*1e3:.0f} meV")
print(f"Sampled total rates: {low:.4e}, {high:.4e} 1/s")
print(f"Sampled rate ratio: {high/low:.4f}")
print(f"Sampled momentum-loss rates: {low_momentum:.4e}, "
      f"{high_momentum:.4e} 1/s")
print(f"Ratio, alloy in middle half only: {middle_ratio:.4f}")
print(f"Barrier: {barrier:.2f} eV; barrier mass: {barrier_mass:.3f} m0")
print(f"Finite-barrier E1, E2: {Ef[0]*1e3:.2f}, {Ef[1]*1e3:.2f} meV")
print(f"Finite-barrier step: {(Ef[1]-Ef[0])*1e3:.2f} meV")
print(f"Probability in barriers, n=1,2: {outside[0]:.4f}, {outside[1]:.4f}")
print(f"Finite-barrier overlap ratio, disorder in well: {finite_well_only:.4f}")
print(f"Finite-barrier overlap ratio, equal disorder everywhere: {finite_all:.4f}")
print(f"Residual field: {field_kV_cm:.1f} kV/cm; ratio: {tilt_ratio:.4f}")
print(f"Sheet density: {density_cm2:.1e} cm^-2")
print(f"Charge bending, not self-consistent: {bending*1e3:.2f} meV; ratio: {hartree_ratio:.4f}")
print(f"Band gap for nonparabolicity: {gap:.2f} eV")
print(f"Nonparabolic step: {(E_np[1]-E_np[0])*1e3:.2f} meV")
print(f"State-density factors at E1, E2: {dos_factor[0]:.4f}, "
      f"{dos_factor[1]:.4f}")
print(f"Fermi level minus E1: {(mu-E[0])*1e3:.2f} meV")
print(f"Occupation at first-subband edge: {occupation:.4f}")
print(f"First-subband electrons above step: {100*fraction:.2f} %")
print(f"Phonon energy: {phonon*1e3:.1f} meV")
print(f"Dielectric constants, high and static: {kappa_inf:.1f}, "
      f"{kappa_static:.1f}")
print(f"Phonon emission rate at step: {emission:.3e} 1/s")
print(f"Phonon absorption rate at step: {absorption:.3e} 1/s")
print(f"Broadening hbar times total rate: {broadening*1e3:.3f} meV")
print(f"Alloy-only hbar*rate/step energy: {HBAR*W_above/step:.5f}")
print("finished without a failed check")
```

It prints:

```
Well width: 20.0 nm; mass: 0.043 m0
Alloy fraction: 0.53; alloy potential: 0.50 eV
Lattice constant: 0.587 nm
Volume per alloy site: 0.05057 nm^3
Temperature: 300 K; kT: 25.85 meV
E1, E2, E3: 21.86, 87.45, 196.76 meV
Step above first-subband edge: 65.59 meV
Third threshold above that edge: 174.90 meV
Overlaps F11, F12: 0.0750, 0.0500 1/nm
Rate 1 to 1: 2.0248e+11 1/s
Rate 1 to 2 when open: 1.3499e+11 1/s
Total alloy rate above step: 3.3746e+11 1/s
Alloy lifetime below, above: 4.939, 2.963 ps
Exact ratio: 5/3 = 1.66667
Ratio with three subbands open: 2.33333
Alloy-only mobility below step: 2.020e+05 cm2/Vs
Random alloys drawn: 8; sites in each: 56623104
Sampled kinetic energies: 40, 110 meV
Sampled total rates: 2.0763e+11, 3.4209e+11 1/s
Sampled rate ratio: 1.6476
Sampled momentum-loss rates: 2.0495e+11, 3.4201e+11 1/s
Ratio, alloy in middle half only: 1.5136
Barrier: 0.50 eV; barrier mass: 0.075 m0
Finite-barrier E1, E2: 15.83, 63.42 meV
Finite-barrier step: 47.59 meV
Probability in barriers, n=1,2: 0.0047, 0.0186
Finite-barrier overlap ratio, disorder in well: 1.6676
Finite-barrier overlap ratio, equal disorder everywhere: 1.6682
Residual field: 10.0 kV/cm; ratio: 1.6623
Sheet density: 2.0e+11 cm^-2
Charge bending, not self-consistent: 9.13 meV; ratio: 1.6767
Band gap for nonparabolicity: 0.75 eV
Nonparabolic step: 57.85 meV
State-density factors at E1, E2: 1.0567, 1.2109
Fermi level minus E1: -18.91 meV
Occupation at first-subband edge: 0.3248
First-subband electrons above step: 9.51 %
Phonon energy: 34.0 meV
Dielectric constants, high and static: 11.6, 13.9
Phonon emission rate at step: 5.669e+12 1/s
Phonon absorption rate at step: 1.793e+12 1/s
Broadening hbar times total rate: 5.133 meV
Alloy-only hbar*rate/step energy: 0.00339
finished without a failed check
```
